# How the 9j symbol scales

**Student:** Why should N₂ + N₂ need a 9j symbol?

**Lecturer:** Take rigid rotors going from $j_1,j_3$ to $j_{12},j_{34}$ under tensors of ranks $j_2,j_4$, coupled to rank $j_{24}$. Their total goes from $j_{13}$ to $k$. In Edmonds's convention the reduced matrix element is the product of the one-rotor elements and

$$M=\sqrt{(2j_{13}+1)(2j_{24}+1)(2k+1)}\,W,\qquad W=\begin{Bmatrix}j_1&j_2&j_{12}\\j_3&j_4&j_{34}\\j_{13}&j_{24}&k\end{Bmatrix}.$$

$W$ is dimensionless, a function of nine lengths in units of $\hbar$: $J=j+\frac12$ and $K=k+\frac12$. Scale them by a large $\lambda$. The unitary matrix $U=4\sqrt{J_{12}J_{34}J_{13}J_{24}}\,W$ has of order $\lambda^2$ entries per row, so in root mean square $U\sim\lambda^{-1}$ and $W\sim\lambda^{-3}$.

**Student:** Counting gives no amplitude.

**Lecturer:** Van Vleck's formula does. Each vector configuration with $\mathbf J_{ab}=\mathbf J_a+\mathbf J_b$ and $\mathbf K=\mathbf J_{12}+\mathbf J_{34}$ contributes to $U$ the amplitude $(2\pi)^{-1}|\det B|^{-1/2}$, where $B$ holds the Poisson brackets of $(J_{12},J_{34})$ with $(J_{13},J_{24})$. Writing $V_{abc}=\mathbf J_a\cdot(\mathbf J_b\times\mathbf J_c)$, we have $\{J_{ab},J_{ac}\}=V_{abc}/(J_{ab}J_{ac})$, so

$$\det B=\frac{D}{J_{12}J_{34}J_{13}J_{24}},\qquad D=V_{123}V_{432}-V_{214}V_{341}.$$

**Student:** But how many configurations?

**Lecturer:** The lengths fix the $4\times4$ Gram matrix $G_{ab}=\mathbf J_a\cdot\mathbf J_b$ except for $x=G_{14}$, with $G_{14}+G_{23}$ given. Assume some $x$ makes $G$ positive definite; by convexity such values fill an interval. Three-dimensional vectors require $\det G=0$, leaving its two endpoints, where cofactor expansion gives $\partial_x\det G=2D$. Each endpoint supplies a configuration and its mirror image, with opposite phases. For $D_1,D_2\neq0$,

$$W\simeq\sum_{b=1}^{2}\frac{\cos\Phi_b}{4\pi\sqrt{|D_b|}},$$

where $\Phi_b$ is the action plus a constant. Since $D\propto\lambda^6$, we recover $\lambda^{-3}$.

**Student:** Unless $D$ vanishes.

**Lecturer:** Then let all eight $j$ equal an integer $n$. Put $L=n+\frac12$, $r=K/L$ and $x=L^2(r^2/4+u)$:

$$\det G=L^8\left[(1-r^2/4)^2-u^2\right]\left[r^2/2+r^4/16-u^2\right].$$

The roots nearest $u=0$ give

$$|u|=\min\left(1-\frac{r^2}{4},\frac r4\sqrt{8+r^2}\right),\qquad d=\frac{|D|}{L^6}=|u|\,|1-r^2|.$$

Exchanging the first two columns swaps the branches and multiplies $W$ by $(-1)^k$. They cancel for odd $k$ and add for even $k$, with envelope $E=1/(2\pi L^3\sqrt d)$. Expanding for small $r$ or $\delta$:

| Regime | $d^{-1/2}$ with first correction |
|---|---|
| $r\to0$ | $2^{1/4}r^{-1/2}(1+15r^2/32)$ |
| $r=1-\delta$ | $(3\delta/2)^{-1/2}(1+29\delta/36)$ |
| $r=1+\delta$ | $(3\delta/2)^{-1/2}(1+\delta/12)$ |
| $r=2-\delta$ | $(3\delta)^{-1/2}(1+19\delta/24)$ |

**Student:** Those diverge, and unitarity forbids that.

**Lecturer:** Since $0\le k\le2n$, $r$ stops $1/(2L)$ short of either end. Within order $1/L$ of an end, $E$ crosses over to $L^{-5/2}$.

At $r=1$ the vectors are coplanar and mirror images merge. Up to sign and multiples of $\pi$, $\partial\Phi_b/\partial K$ is the conjugate angle $\theta$ between the two triangles sharing $\mathbf K$. Projecting perpendicular to $\mathbf K$ gives $\cos\theta=|u|/(1-r^2/4)$. Above $r=1$, $\theta=0$ and the phase freezes. Just below, $\theta^2\simeq32\delta/9$, so the phase separation $2L\int_r^1\theta\,dr'\propto L\delta^{3/2}$ reaches order one at $\delta\sim L^{-2/3}$, where $E\sim L^{-8/3}$. For $L\sim1$ the three windows overlap; for large $L$ they shrink.

**Student:** Show me numbers.

**Lecturer:** Give both N₂ rotors, and all ranks, $n$ = 20. The windows have widths $1/L$ = 0.0488 and $L^{-2/3}$ = 0.134. Evaluate $W$ independently by its 6j expansion:

$$W=\sum_z(2z+1)\begin{Bmatrix}n&n&n\\n&k&z\end{Bmatrix}^2\begin{Bmatrix}n&n&n\\n&n&z\end{Bmatrix}.$$

| $k$ | $r$ | $W$ | $E$ | $M$ |
|---|---|---|---|---|
| 12 | 0.610 | 3.18 × 10⁻⁵ | 3.51 × 10⁻⁵ | 0.00651 |
| 20 | 1 | 5.73 × 10⁻⁵ | diverges | 0.0150 |
| 30 | 1.49 | 2.51 × 10⁻⁵ | 2.51 × 10⁻⁵ | 0.00804 |
| 40 | 1.98 | 6.17 × 10⁻⁵ | 6.96 × 10⁻⁵ | 0.0228 |

At $k$ = 30, outside the windows and with the phase frozen, $W/E$ = 1.001. At the end point $k$ = 40 it is 0.886.